# Deterministic removal of Si(100) layers in a continuous cellular automaton: a numerical check

```python
"""Continuous cellular automaton for etching of silicon (100).

Result under test: if every exposed two-bond atom loses occupation at rate p,
a uniform (100) layer has occupation 1 - p*t and vanishes at t = 1/p; layer n
vanishes at n/p. The etch rate is p*a/4, with a the cubic lattice constant.
Rates are indexed by the number of remaining bonds. A threshold is the initial
occupation: 1 for the automaton, exponential with mean 1 for Monte Carlo.
Positions are in units of a/4, and depth counts (100) layers from the top.
"""
import math
import numpy as np
from scipy import constants
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def build_diamond(cells, layers):
    """Neighbour table of a laterally periodic slab: vacuum above, solid below."""
    side = 4 * cells
    depth, x, y = np.meshgrid(np.arange(layers), np.arange(side),
                              np.arange(side), indexing="ij")
    total = x + y - depth
    even = (x % 2 == 0) & (y % 2 == 0) & (depth % 2 == 0) & (total % 4 == 0)
    odd = (x % 2 == 1) & (y % 2 == 1) & (depth % 2 == 1) & (total % 4 == 3)
    site = even | odd
    position = np.stack([x[site], y[site], depth[site]], axis=1)
    count = len(position)
    index = np.full(site.shape, -1)
    index[site] = np.arange(count)
    sign = np.where(position[:, 2] % 2 == 0, 1, -1)
    neighbours = np.empty((count, 4), dtype=int)
    offsets = [(1, 1, 1), (-1, -1, 1), (1, -1, -1), (-1, 1, -1)]
    for column, (dx, dy, dz) in enumerate(offsets):
        nx = (position[:, 0] + sign * dx) % side
        ny = (position[:, 1] + sign * dy) % side
        nd = position[:, 2] - sign * dz
        found = index[np.clip(nd, 0, layers - 1), nx, ny]
        neighbours[:, column] = np.where(
            nd < 0, count, np.where(nd >= layers, count + 1, found))
    assert neighbours.min() >= 0
    return position, neighbours


def bond_rates(neighbours, solid, rates):
    bonds = solid[neighbours].sum(axis=1).astype(int)
    return rates[bonds] * solid[:-2]


def initial_solid(count):
    solid = np.ones(count + 2)
    solid[count] = 0.0
    return solid


def event_automaton(neighbours, threshold, rates, protected=None, limit=None):
    """Advance exactly from one deletion event to the next."""
    count = len(neighbours)
    solid = initial_solid(count)
    occupation = threshold.astype(float).copy()
    movable = np.ones(count) if protected is None else 1.0 - protected
    removal = np.full(count, np.inf)
    time, removed = 0.0, 0
    limit = count if limit is None else limit
    while removed < limit:
        rate = bond_rates(neighbours, solid, rates) * movable
        active = rate > 0
        if not active.any():
            break
        step = np.min(occupation[active] / rate[active])
        time += step
        occupation -= rate * step
        gone = active & (occupation <= 1e-12)
        removal[gone] = time
        solid[:-2][gone] = 0.0
        removed += int(gone.sum())
    return removal


def fixed_step_automaton(neighbours, rates, step, per_layer):
    """Plain fixed-step version; also records the top-layer occupations."""
    count = len(neighbours)
    solid = initial_solid(count)
    occupation = np.ones(count)
    removal = np.full(count, np.inf)
    history = []
    number = 0
    while solid[:-2].any():
        number += 1
        occupation -= bond_rates(neighbours, solid, rates) * step
        history.append(occupation[:per_layer].copy())
        gone = (solid[:-2] > 0) & (occupation <= 0)
        removal[gone] = number * step
        solid[:-2][gone] = 0.0
    return removal, history


def gillespie_time(neighbours, rates, target):
    """Direct Monte Carlo: time at which the target number of atoms is gone."""
    solid = initial_solid(len(neighbours))
    time = 0.0
    for _ in range(target):
        cumulative = np.cumsum(bond_rates(neighbours, solid, rates))
        time += rng.exponential(1.0 / cumulative[-1])
        chosen = np.searchsorted(cumulative, rng.random() * cumulative[-1],
                                 side="right")
        solid[chosen] = 0.0
    return time


def recursive_times(neighbours, threshold, per_layer, p, ratio):
    """Removal times from those of the two upper neighbours."""
    count = len(neighbours)
    times = np.zeros(count + 2)
    for layer in range(count // per_layer):
        rows = slice(layer * per_layer, (layer + 1) * per_layer)
        columns = [0, 1] if layer % 2 == 0 else [2, 3]
        upper = times[neighbours[rows][:, columns]]
        times[rows] = ((1 - ratio) * upper.max(axis=1)
                       + ratio * upper.min(axis=1) + threshold[rows] / p)
    return times[:count]


# Model inputs and the uniform layer
p = 120.0
three_bond_rate = 30.0
weak_bond_rate = 1200.0
rates = np.array([weak_bond_rate, weak_bond_rate, p, three_bond_rate, 0.0])
inert_rates = rates.copy()
inert_rates[3] = 0.0
a_nm = constants.physical_constants["lattice parameter of silicon"][0] * 1e9
spacing = a_nm / 4
speed = p * spacing
print(f"removal rate p: {p:.0f} 1/s")
print(f"three-bond rate: {three_bond_rate:.0f} 1/s")
print(f"rate for one or zero bonds: {weak_bond_rate:.0f} 1/s")
print(f"silicon lattice constant: {a_nm:.5f} nm")
print(f"(100) layer spacing: {spacing:.5f} nm")

position, neighbours = build_diamond(5, 12)
per_layer = 50
depth = position[:, 2]
uniform = event_automaton(neighbours, np.ones(len(depth)), rates)
assert np.allclose(uniform, (depth + 1) / p, rtol=1e-11)
measured_speed = 11 * spacing / (uniform[-1] - uniform[0])
assert abs(measured_speed / speed - 1) < 1e-11
print(f"simulated first-layer time: {1e3 * uniform[0]:.4f} ms")
print(f"simulated twelfth-layer time: {1e3 * uniform[-1]:.3f} ms")
print(f"(100) etch rate: {measured_speed:.3f} nm/s")
print(f"(100) etch rate, converted: {measured_speed * 0.06:.4f} um/min")

# Fixed steps: occupation law and rounding of the layer time
small_position, small_neighbours = build_diamond(2, 3)
for step in (1e-3, 5e-4, 1e-4):
    stepped, history = fixed_step_automaton(small_neighbours, rates, step, 8)
    layer_time = stepped[-1] / 3
    assert abs(layer_time - step * math.ceil(1 / (p * step))) < 1e-12
    assert 0 <= layer_time - 1 / p < step
    print(f"layer time with fixed step {step * 1e3:.1f} ms: "
          f"{layer_time * 1e3:.3f} ms")
    if step == 1e-3:
        coarse_layer_time = layer_time
        for number in range(1, 9):
            assert np.allclose(history[number - 1], 1 - p * number * step)
            assert np.ptp(history[number - 1]) == 0
        print(f"occupation after 4 ms: {history[3].mean():.3f}")

# Uneven top layer: event engine against the neighbour-time recursion
threshold = np.ones(len(depth))
threshold[:per_layer] = rng.uniform(0.5, 1.0, per_layer)
uneven = event_automaton(neighbours, threshold, rates)
predicted = recursive_times(neighbours, threshold, per_layer, p,
                            three_bond_rate / p)
assert np.allclose(uneven, predicted, rtol=1e-9)
layered = uneven.reshape(12, per_layer)
ranges = np.ptp(layered, axis=1)
assert np.all(np.diff(ranges) <= 1e-12)
print(f"uneven start, time range in layer 1: {ranges[0] * 1e3:.3f} ms")
print(f"uneven start, time range in layer 12: {ranges[-1] * 1e3:.3f} ms")

# Exponential thresholds: scatter in one layer
atoms, trials = 800, 2000
sample = rng.exponential(size=(trials, atoms))
left = (sample > 1).mean(axis=1)
mean_left = math.exp(-1)
spread_left = math.sqrt(mean_left * (1 - mean_left) / atoms)
harmonic = sum(1 / n for n in range(1, atoms + 1))
assert abs(left.mean() - mean_left) < 5 * spread_left / math.sqrt(trials)
assert abs(left.std() / spread_left - 1) < 0.08
assert abs(sample.max(axis=1).mean() - harmonic) < 0.15
print(f"Monte Carlo layer size: {atoms} atoms")
print(f"Monte Carlo mean fraction left at 1/p: {mean_left:.4f}")
print(f"Monte Carlo standard deviation of it: {spread_left:.4f}")
print(f"Monte Carlo mean time of last atom: {harmonic / p * 1e3:.2f} ms")

# The threshold engine against direct Gillespie sampling on many layers
_, stochastic_neighbours = build_diamond(4, 14)
target, runs = 192, 80
direct = np.array([gillespie_time(stochastic_neighbours, rates, target)
                   for _ in range(runs)])
mapped = []
for _ in range(runs):
    random_threshold = rng.exponential(size=len(stochastic_neighbours))
    removal = event_automaton(stochastic_neighbours, random_threshold,
                              rates, limit=target)
    mapped.append(np.sort(removal)[target - 1])
mapped = np.array(mapped)
direct_error = direct.std(ddof=1) / math.sqrt(runs)
mapped_error = mapped.std(ddof=1) / math.sqrt(runs)
assert abs(direct.mean() - mapped.mean()) < 4 * math.hypot(direct_error,
                                                       mapped_error)
automaton_time = np.sort(event_automaton(
    stochastic_neighbours, np.ones(len(stochastic_neighbours)),
    rates, limit=target))[target - 1]
print(f"atoms removed in comparison: {target}")
print(f"automaton time for them: {automaton_time * 1e3:.2f} ms")
print(f"Gillespie mean time: {direct.mean() * 1e3:.2f} ms")
print(f"Gillespie standard error: {direct_error * 1e3:.2f} ms")
print(f"random-threshold mean time: {mapped.mean() * 1e3:.2f} ms")
print(f"random-threshold standard error: {mapped_error * 1e3:.2f} ms")

# Noise and etch speed when three-bond atoms are inert
threshold = rng.exponential(size=len(depth))
assert np.allclose(event_automaton(neighbours, threshold, inert_rates),
                   recursive_times(neighbours, threshold, per_layer, p, 0.0),
                   rtol=1e-9, atol=1e-11)


def relative_speeds(table, per_layer, stages):
    """Speed over p*a/4 in layers 50-100 and in layers 100-200."""
    threshold = rng.gamma(stages, 1 / stages, len(table))
    times = recursive_times(table, threshold, per_layer, p, 0.0)
    mean = times.reshape(-1, per_layer).mean(axis=1)
    return (50 / (p * (mean[99] - mean[49])),
            100 / (p * (mean[199] - mean[99])))


_, wide = build_diamond(20, 200)
_, narrow = build_diamond(10, 200)
speed_ratios = []
for stages in (1, 16, 64, 1024):
    early, late = relative_speeds(wide, 800, stages)
    slowdown_bound = brentq(
        lambda c: c - 1 - math.log(c) - math.log(2) / stages, 1 + 1e-9, 10)
    assert 1 / slowdown_bound < late < 1
    speed_ratios.append(late)
    print(f"relative speed, {stages} stages: {late:.3f}; "
          f"lower bound {1 / slowdown_bound:.3f}")
    if stages == 1:
        width_shift = late - relative_speeds(narrow, 200, 1)[1]
        depth_shift = late - early
        assert abs(width_shift) < 0.03 and abs(depth_shift) < 0.03
        print(f"one-stage shift on doubling width: {width_shift:+.4f}")
        print(f"one-stage shift to deeper window: {depth_shift:+.4f}")
assert np.all(np.diff(speed_ratios) > 0)

# Masked square window: the pit must close on {111} walls
pit_position, pit_neighbours = build_diamond(6, 12)
u = pit_position[:, 0] + pit_position[:, 1] - 24
v = pit_position[:, 0] - pit_position[:, 1]
pit_depth = pit_position[:, 2]
protected = (pit_depth == 0) & ((abs(u) > 8) | (abs(v) > 8))
pit = event_automaton(pit_neighbours, np.ones(len(u)), inert_rates, protected)
removed = np.isfinite(pit)
counts = np.bincount(pit_depth[removed], minlength=12)
expected = [max(0, 5 - (m + 1) // 2) * max(0, 5 - m // 2) for m in range(12)]
assert np.array_equal(counts, expected)
assert np.allclose(pit[removed], (pit_depth[removed] + 1) / p)
top_width = np.ptp(u[removed & (pit_depth == 0)]) / math.sqrt(2)
low_width = np.ptp(u[removed & (pit_depth == 8)]) / math.sqrt(2)
wall_angle = math.degrees(math.atan2(8, (top_width - low_width) / 2))
assert abs(wall_angle - math.degrees(math.acos(1 / math.sqrt(3)))) < 1e-10
print("pit atoms removed per layer:", *counts[counts > 0])
print(f"pit closing time: {pit[removed].max() * 1e3:.2f} ms")
print(f"pit wall angle: {wall_angle:.2f} degrees")

# Engineering example and rough sizes of neglected effects
etch_depth_um = 50.0
etch_time = etch_depth_um * 1e3 / speed
coarse_depth = etch_time / coarse_layer_time * spacing * 1e-3
opening = 2 * etch_depth_um / math.tan(math.radians(wall_angle))
print(f"target depth: {etch_depth_um:.0f} um")
print(f"time for target depth: {etch_time / 60:.2f} min")
print(f"depth predicted with 1 ms steps: {coarse_depth:.2f} um")
print(f"minimum opening for a flat floor: {opening:.2f} um")

temperature, activation = 353.0, 0.6
boltzmann_ev = constants.k / constants.e
sensitivity = 100 * (math.exp(activation / boltzmann_ev
                    * (1 / temperature - 1 / (temperature + 1))) - 1)
print(f"rough inputs: {temperature:.0f} K, activation {activation:.1f} eV")
print(f"rate change for +1 K: {sensitivity:.2f} percent")

hydroxide_molar, diffusion, film_um = 6.0, 3e-5, 100.0
silicon_flux = 8 / (a_nm * 1e-7) ** 3 * speed * 1e-7
hydroxide_density = hydroxide_molar * constants.N_A / 1000
supply = diffusion * hydroxide_density / (film_um * 1e-4)
depletion = 100 * 2 * silicon_flux / supply
print(f"rough hydroxide concentration: {hydroxide_molar:.0f} mol/L")
print(f"rough diffusivity: {diffusion:.0e} cm2/s; film {film_um:.0f} um")
print(f"hydroxide depletion, 2 OH per Si: {depletion:.2f} percent")

wall_ratio, oxide_rate = 0.01, 5.0
undercut = wall_ratio * etch_depth_um / math.sin(math.radians(wall_angle))
oxide_loss = oxide_rate * etch_time / 60
print(f"rough (111)/(100) rate ratio: {wall_ratio:.2f}")
print(f"mask undercut per side: {undercut:.2f} um")
print(f"rough SiO2 etch rate: {oxide_rate:.0f} nm/min")
print(f"SiO2 mask loss: {oxide_loss:.0f} nm")
print("verified")
```

It prints:

```
removal rate p: 120 1/s
three-bond rate: 30 1/s
rate for one or zero bonds: 1200 1/s
silicon lattice constant: 0.54310 nm
(100) layer spacing: 0.13578 nm
simulated first-layer time: 8.3333 ms
simulated twelfth-layer time: 100.000 ms
(100) etch rate: 16.293 nm/s
(100) etch rate, converted: 0.9776 um/min
layer time with fixed step 1.0 ms: 9.000 ms
occupation after 4 ms: 0.520
layer time with fixed step 0.5 ms: 8.500 ms
layer time with fixed step 0.1 ms: 8.400 ms
uneven start, time range in layer 1: 3.933 ms
uneven start, time range in layer 12: 0.514 ms
Monte Carlo layer size: 800 atoms
Monte Carlo mean fraction left at 1/p: 0.3679
Monte Carlo standard deviation of it: 0.0170
Monte Carlo mean time of last atom: 60.52 ms
atoms removed in comparison: 192
automaton time for them: 50.00 ms
Gillespie mean time: 47.88 ms
Gillespie standard error: 0.54 ms
random-threshold mean time: 48.89 ms
random-threshold standard error: 0.49 ms
relative speed, 1 stages: 0.445; lower bound 0.373
one-stage shift on doubling width: -0.0213
one-stage shift to deeper window: -0.0051
relative speed, 16 stages: 0.789; lower bound 0.755
relative speed, 64 stages: 0.885; lower bound 0.866
relative speed, 1024 stages: 0.969; lower bound 0.964
pit atoms removed per layer: 25 20 16 12 9 6 4 2 1
pit closing time: 75.00 ms
pit wall angle: 54.74 degrees
target depth: 50 um
time for target depth: 51.15 min
depth predicted with 1 ms steps: 46.30 um
minimum opening for a flat floor: 70.71 um
rough inputs: 353 K, activation 0.6 eV
rate change for +1 K: 5.73 percent
rough hydroxide concentration: 6 mol/L
rough diffusivity: 3e-05 cm2/s; film 100 um
hydroxide depletion, 2 OH per Si: 1.50 percent
rough (111)/(100) rate ratio: 0.01
mask undercut per side: 0.61 um
rough SiO2 etch rate: 5 nm/min
SiO2 mask loss: 256 nm
verified
```
